# Topping Depolarization on a Square Adsorbate Lattice: Lattice Sum and Work Function: test program

```python
# Result under test: a square lattice of normal dipoles with density n has the
# depolarizing field -S p n^(3/2), S = sum' (i^2+j^2)^(-3/2) = 9.0336, so that
#   p = p0 / (1 + X),  X = S alpha n^(3/2),  dphi = -4 pi k n p,
# with a minimum of dphi at X = 2 and stable normal moments for X < 2 + sqrt(2).
# p0: zero-coverage dipole (e nm, positive end outward); alpha: polarizability
# volume (nm^3); n: adsorbates per nm^2; k = e^2/(4 pi eps0) in eV nm.
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import minimize_scalar

k_coul = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
root2 = np.sqrt(2.0)


def neighbours(half_width):
    """Integer lattice points of a square, origin removed."""
    line = np.arange(-half_width, half_width + 1, dtype=float)
    x, y = np.meshgrid(line, line, indexing="ij")
    keep = (x != 0) | (y != 0)
    return x[keep], y[keep]


# ---- lattice sum: truncated sums with tails, against a theta-function sum ----
mp.mp.dps = 25
theta_total = mp.mpf(4) / 3
for i in range(-3, 4):
    for j in range(-3, 4):
        if i or j:
            arg = mp.pi * (i * i + j * j)
            theta_total += mp.expint(-0.5, arg) + mp.expint(1.5, arg)
S_theta = float(2 * mp.pi * theta_total)

print("Lattice sum S (dimensionless)")
errors_two_tails = []
for N in (10, 20, 40):
    x, y = neighbours(N)
    L = N + 0.5
    raw = np.sum((x * x + y * y) ** -1.5)
    one_tail = raw + 4 * root2 / L
    two_tails = one_tail - 5 * root2 / (12 * L**3)
    errors_two_tails.append(two_tails - S_theta)
    assert abs((one_tail - S_theta) * L**3 - 5 * root2 / 12) < 0.01
    print(f" N={N}: raw {raw:.6f}, one tail {one_tail:.7f}, two {two_tails:.8f}")
S = two_tails
assert abs(S - S_theta) < 1e-7
ratio = errors_two_tails[0] / errors_two_tails[1]
assert abs(ratio / (20.5 / 10.5) ** 5 - 1) < 0.05
print(f" theta-function value: {S_theta:.8f}")
print(f" error ratio N=10 to N=20, two tails: {ratio:.2f}")

# ---- potential step across the layer, unit density and unit dipole ----
N_big = 400
xb, yb = neighbours(N_big)
r2 = xb**2 + yb**2
tail_big = 4 * root2 / (N_big + 0.5)
z = 3.0
potential_above = 1 / z**2 + np.sum(z / (r2 + z * z) ** 1.5) + z * tail_big
step = 2 * potential_above
assert abs(step - 4 * np.pi) < 1e-5
print(f"Potential step / (n p): {step:.5f}; 4 pi = {4*np.pi:.5f}")

# ---- example parameters: round model values ----
p0, alpha, site = 0.04, 0.010, 0.316
temperature, height, length, applied = 1800.0, 0.10, 0.10, 1.0
n_site = 1 / site**2
print(f"p0 = {p0:.3f} e nm, alpha = {alpha:.3f} nm^3, k = {k_coul:.5f} eV nm")
print(f"Site spacing {site:.3f} nm, site density {n_site:.3f} nm^-2")


def depol(n):
    return S * alpha * n**1.5


def dphi(n):
    return -4 * np.pi * k_coul * n * p0 / (1 + depol(n))


# ---- all dipole equations on a periodic site lattice ----
M, R = 20, 20
index = np.arange(M)
signed = (index + M // 2) % M - M // 2
shift = M * np.arange(-R, R + 1)
kernel = np.zeros((M, M))
for i in range(M):
    for j in range(M):
        dist2 = (signed[i] + shift)[:, None]**2 + (signed[j] + shift)[None, :]**2
        dist2 = dist2[dist2 > 0].astype(float)
        kernel[i, j] = np.sum(dist2**-1.5) + 4 * root2 / ((R + 0.5) * M**3)
gx, gy = np.meshgrid(index, index, indexing="ij")
gx, gy = gx.ravel(), gy.ravel()


def solve_dipoles(chosen):
    """Dipoles in units of p0 for the occupied sites."""
    cx, cy = gx[chosen], gy[chosen]
    T = kernel[(cx[:, None] - cx) % M, (cy[:, None] - cy) % M]
    return np.linalg.solve(np.eye(len(cx)) + alpha / site**3 * T,
                           np.ones(len(cx)))


patterns = {0.25: (gx % 2 == 0) & (gy % 2 == 0),
            0.5: (gx + gy) % 2 == 0,
            1.0: np.ones(M * M, dtype=bool)}
print("Dipole p/p0: linear equations, closed formula")
for cover, mask in patterns.items():
    solved = solve_dipoles(np.flatnonzero(mask))
    formula = 1 / (1 + depol(cover * n_site))
    assert np.max(np.abs(solved - formula)) < 1e-5
    print(f" coverage {cover:.2f}: {solved.mean():.6f}, {formula:.6f}")

# ---- minimum of the work function: square layer of freely variable spacing ----
# The layer at n_min does not fit the fixed sites; on those sites, with these
# parameters, the work function is lowest at full coverage.
n_min = (2 / (S * alpha)) ** (2 / 3)
found = minimize_scalar(dphi, bounds=(0.1, 40), method="bounded",
                        options={"xatol": 1e-9})
assert abs(found.x / n_min - 1) < 1e-5
assert abs(found.fun + 4 * np.pi / 3 * k_coul * p0 * n_min) < 1e-9
a_min = n_min**-0.5
print("Square layer of free spacing: n/n_site, n (nm^-2), X, p/p0, dphi (eV), linear law (eV)")
for cover in (0.05, 0.10, 0.25, 0.50, n_min / n_site, 1.0):
    n = cover * n_site
    X = depol(n)
    print(f" {cover:.3f} {n:.3f} {X:.4f} {1/(1+X):.4f} {dphi(n):.3f}"
          f" {-4*np.pi*k_coul*n*p0:.3f}")
print(f"Minimum: n = {n_min:.3f} nm^-2 = {n_min*1e14:.3e} cm^-2")
print(f" spacing {a_min:.4f} nm, dphi = {dphi(n_min):.3f} eV")

# ---- plain and mixed iteration at the minimum ----
plain, mixed, history = 1.0, 1.0, []
for _ in range(12):
    plain = 1 - depol(n_min) * plain
    mixed = 0.7 * mixed + 0.3 * (1 - depol(n_min) * mixed)
    history.append(plain)
assert abs(plain) > 1000 and abs(mixed - 1 / 3) < 1e-9
print("Plain iteration p/p0:", " ".join(f"{v:.1f}" for v in history[:5]))
print(f" after 12 steps: plain {plain:.0f}, mixed (weight 0.3) {mixed:.6f}")

# ---- stability of the normal moments ----
modes = np.fft.fft2(kernel).real
lowest = np.unravel_index(np.argmin(modes), modes.shape)
assert lowest == (M // 2, M // 2)
assert abs(modes[lowest] + S * (1 - 1 / root2)) < 1e-4
X_limit = -S / modes[lowest]
assert abs(X_limit - (2 + root2)) < 1e-3
assert depol(n_site) < X_limit
print(f"Alternating lattice sum {modes[lowest]:.4f}, limit of X {X_limit:.4f}")

# ---- neglected: images of the neighbours ----


def field_of_charges(charges, places, point):
    sep = np.asarray(point) - np.asarray(places)
    return np.sum(np.asarray(charges)[:, None] * sep
                  / np.linalg.norm(sep, axis=1)[:, None]**3, axis=0)


# Unit dipoles made of close charges; metal images have the opposite charge.
tiny, hh, px, py = 1e-3, 0.3, 0.9, 0.4
q = 1 / tiny
rr2 = px**2 + py**2
rho2 = rr2 + 4 * hh**2
up, down = hh + tiny / 2, hh - tiny / 2
normal = field_of_charges([q, -q, -q, q], [[0, 0, up], [0, 0, down],
                          [0, 0, -up], [0, 0, -down]], [px, py, hh])[2]
assert abs(normal - (-rr2**-1.5 - rho2**-1.5 + 12*hh**2*rho2**-2.5)) < 1e-4
half = tiny / 2
along = field_of_charges([q, -q, -q, q], [[half, 0, hh], [-half, 0, hh],
                         [half, 0, -hh], [-half, 0, -hh]], [px, py, hh])[0]
assert abs(along - (3*px**2*rr2**-2.5 - rr2**-1.5
                    - 3*px**2*rho2**-2.5 + rho2**-1.5)) < 1e-4


def sum_with_images(h_over_a):
    rho = np.sqrt(r2 + 4 * h_over_a**2)
    return np.sum(r2**-1.5 + rho**-3 - 12*h_over_a**2*rho**-5) + 2*tail_big


def sum_finite_length(d_over_a):
    far = np.sqrt(r2 + d_over_a**2)
    return np.sum(2 / d_over_a**2 * (1/np.sqrt(r2) - 1/far)) + tail_big


assert abs(sum_with_images(1e-3) - 2 * S) < 1e-3
assert abs(sum_finite_length(0.01) - S) < 1e-3


def dphi_with_sum(lattice_sum):
    return (-4 * np.pi * k_coul * n_min * p0
            / (1 + lattice_sum * alpha * n_min**1.5))


S_image = sum_with_images(height / a_min)
S_length = sum_finite_length(length / a_min)
print("Neglected effects, at the minimum unless stated")
print(f" images, height {height:.2f} nm: sum {S_image:.3f},"
      f" dphi {dphi_with_sum(S_image):.3f} eV")
print(f" dipole length {length:.2f} nm: sum {S_length:.3f},"
      f" dphi {dphi_with_sum(S_length):.3f} eV")

# ---- neglected: random occupation at half coverage ----
rng = np.random.default_rng(7)
means = np.array([solve_dipoles(rng.choice(M*M, M*M//2, replace=False)).mean()
                  for _ in range(60)])
mean_p, err_p = means.mean(), means.std(ddof=1) / np.sqrt(len(means))
ordered_p = 1 / (1 + depol(n_site / 2))
assert mean_p < ordered_p - 5 * err_p
scale = -4 * np.pi * k_coul * p0 * n_site / 2
repulsion = k_coul * p0**2 / site**3
kT = const.k * temperature / const.e
assert repulsion < kT
print(f" half coverage, random: p/p0 {mean_p:.4f} +- {err_p:.4f}")
print(f"  dphi random {scale*mean_p:.3f} eV, ordered {scale*ordered_p:.3f} eV")
print(f"  repulsion of adjacent p0 dipoles {repulsion:.4f} eV")
print(f"  kT at {temperature:.0f} K: {kT:.4f} eV")

# ---- neglected: applied field pointing to the surface, local field ----
p_field = (p0 - alpha * applied / k_coul) / (1 + depol(n_min))
rise = -4 * np.pi * k_coul * n_min * p_field - dphi(n_min)
local_field = k_coul * S * n_min**1.5 * p0 / (1 + depol(n_min))
print(f" applied field {applied:.1f} V/nm: dipole step changes by {rise:.3f} eV")
print(f" depolarizing field on an adsorbate: {local_field:.3f} V/nm")

# ---- neglected: in-plane moments with the same polarizability ----
xs, ys = neighbours(60)


def strongest_inplane(h_over_a, images):
    """Largest in-plane feedback sum over a grid of wave vectors."""
    a2 = xs**2 + ys**2
    b2 = a2 + 4 * h_over_a**2
    w5 = a2**-2.5 - (b2**-2.5 if images else 0)
    w3 = a2**-1.5 - (b2**-1.5 if images else 0)
    best = -np.inf
    for kx in np.linspace(0, np.pi, 13):
        for ky in np.linspace(0, np.pi, 13):
            wave = np.cos(kx * xs + ky * ys)
            xx = np.sum(wave * (3 * xs**2 * w5 - w3))
            yy = np.sum(wave * (3 * ys**2 * w5 - w3))
            xy = np.sum(wave * 3 * xs * ys * w5)
            top = np.linalg.eigvalsh([[xx, xy], [xy, yy]])[-1]
            best = max(best, top)
    return best


gain_free = alpha * n_min**1.5 * strongest_inplane(height / a_min, False)
gain_metal = alpha * n_min**1.5 * strongest_inplane(height / a_min, True)
assert gain_free > 1 > gain_metal
print(" in-plane feedback (unstable above 1):")
print(f"  free layer {gain_free:.3f}, with metal images {gain_metal:.3f}")

print("all tests passed")
```

Running it gives:

```
Lattice sum S (dimensionless)
 N=10: raw 8.495381, one tail 9.0341290, two 9.03361993
 N=20: raw 8.757746, one tail 9.0336900, two 9.03362162
 N=40: raw 8.893955, one tail 9.0336306, two 9.03362168
 theta-function value: 9.03362168
 error ratio N=10 to N=20, two tails: 28.22
Potential step / (n p): 12.56637; 4 pi = 12.56637
p0 = 0.040 e nm, alpha = 0.010 nm^3, k = 1.43996 eV nm
Site spacing 0.316 nm, site density 10.014 nm^-2
Dipole p/p0: linear equations, closed formula
 coverage 0.25: 0.736454, 0.736454
 coverage 0.50: 0.496975, 0.496975
 coverage 1.00: 0.258875, 0.258875
Square layer of free spacing: n/n_site, n (nm^-2), X, p/p0, dphi (eV), linear law (eV)
 0.050 0.501 0.0320 0.9690 -0.351 -0.362
 0.100 1.001 0.0905 0.9170 -0.665 -0.725
 0.250 2.504 0.3579 0.7365 -1.335 -1.812
 0.500 5.007 1.0122 0.4970 -1.801 -3.624
 0.787 7.885 2.0000 0.3333 -1.902 -5.707
 1.000 10.014 2.8629 0.2589 -1.876 -7.248
Minimum: n = 7.885 nm^-2 = 7.885e+14 cm^-2
 spacing 0.3561 nm, dphi = -1.902 eV
Plain iteration p/p0: -1.0 3.0 -5.0 11.0 -21.0
 after 12 steps: plain 2731, mixed (weight 0.3) 0.333333
Alternating lattice sum -2.6459, limit of X 3.4142
Neglected effects, at the minimum unless stated
 images, height 0.10 nm: sum 13.583, dphi -1.424 eV
 dipole length 0.10 nm: sum 8.749, dphi -1.943 eV
 half coverage, random: p/p0 0.4265 +- 0.0005
  dphi random -1.546 eV, ordered -1.801 eV
  repulsion of adjacent p0 dipoles 0.0730 eV
  kT at 1800 K: 0.1551 eV
 applied field 1.0 V/nm: dipole step changes by 0.330 eV
 depolarizing field on an adsorbate: 3.840 V/nm
 in-plane feedback (unstable above 1):
  free layer 1.129, with metal images 0.577
all tests passed
```
